**Photothermal ionization of a model shallow donor in germanium**

For weak light the program tests $\delta n=N_0WP_m\tau$ with $1/\tau=C(N_A+2n_0)+E$. Here $W$ is the excitation rate per neutral donor, $P_m$ the escape probability from level $m$, $C$ the net capture coefficient, $E$ the thermal ionization rate, $N_A$ the acceptor density, and $n_0$, $N_0$ the dark densities of electrons and neutral donors. It asserts that $P_m$ agrees with time evolution of the master equation, and that signals and line ratios agree with the full nonlinear rate equations. It also asserts detailed balance, the band density of states, and the lifetime as the slowest mode of the linearized dynamics. At 7 K the 2p$_\pm$ level has $P=0.123$ and gives $\delta n=1.8\times10^4\ {\rm cm^{-3}}$. As a function of temperature $\delta n$ peaks at 7.5 K (the conductivity change also follows the mobility, which the program holds fixed), and the program asserts that it keeps rising over the scanned range, 4 to 12 K, when dark ionization is removed. A separate single-level case with $P=0.84$ confirms that saturation of $P$ cancels against repeated escape after capture.

## Verification by program

```python
"""Photothermal ionization signal of a shallow donor in germanium.

Result under test, for weak light exciting ground level 0 to level m:
    dn = N0 * W * P_m * tau,   1/tau = C*(NA + 2*n0) + E,
    conductivity change = e * mobility * dn.
The mobility is a fixed model input, more than ten times below that of
germanium of this purity near 7 K.
W: optical excitation rate per neutral donor; P_m: probability of reaching
the band before the ground level; C: net capture coefficient; E: thermal
ionization rate of the ground level; n0, N0: dark densities of electrons
and neutral donors; ND, NA: donor and acceptor densities.
Energies are in meV, densities in cm^-3, rates in s^-1, temperatures in K.
Levels: 0 = 1s (four valleys, no valley-orbit splitting), 1 = 2p0, 2 = 2p+-.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import minimize_scalar

KB = const.k / const.e * 1e3
BINDING = np.array([10.0, 5.0, 2.0])
DEGENERACY = np.array([8.0, 8.0, 16.0])
BAND_COUPLING = np.array([1e8, 1e9, 1e10])
PHONON = np.array([[0, 0, 0], [1e8, 0, 0], [1e8, 3e8, 0]], float)
RADIATIVE = np.array([[0, 0, 0], [1e4, 0, 0], [1e4, 0, 0]], float)
M_PERP, M_PAR, VALLEYS = 0.08, 1.6, 4
M_DOS = (M_PERP**2 * M_PAR)**(1 / 3)
ND, NA = 2e10, 1e10
FLUX, CROSS_SECTION = 1e12, 1e-13
W = FLUX * CROSS_SECTION
MOBILITY = 1e5
THICKNESS = 0.5


def band_density(T):
    """Effective density of states, including spin and all valleys."""
    m = M_DOS * const.m_e
    return 2 * VALLEYS * (2*np.pi*m*const.k*T / const.h**2)**1.5 * 1e-6


def rates(T, spontaneous=PHONON + RADIATIVE, coupling=BAND_COUPLING,
          binding=BINDING, degeneracy=DEGENERACY):
    """Bound-bound rates K[i,j] (i to j), band emission e, capture c."""
    kT = KB * T
    size = len(binding)
    K = np.zeros((size, size))
    for up in range(size):
        for low in range(up):
            bose = 1 / np.expm1((binding[low] - binding[up]) / kT)
            K[up, low] = spontaneous[up, low] * (1 + bose)
            K[low, up] = (spontaneous[up, low] * bose
                          * degeneracy[up] / degeneracy[low])
    e, c = np.zeros(size), np.zeros(size)
    for i in range(size):
        x = binding[i] / kT

        def emit(t):
            return (1 + t / x)**-4 / x / np.expm1(x + t)

        def capture(t):
            return ((1 + t / x)**-4 / x * np.exp(-t)
                    * (1 + 1 / np.expm1(x + t)))

        e[i] = coupling[i] * quad(emit, 0, 50, epsabs=0, epsrel=1e-10)[0]
        c[i] = (coupling[i] * degeneracy[i] / band_density(T)
                * quad(capture, 0, 50, epsabs=0, epsrel=1e-10)[0])
    return K, e, c


def escape(K, e):
    """Probability of reaching the band before the ground level."""
    A = np.diag(e + K.sum(axis=1)) - K
    return np.concatenate(([0.0], np.linalg.solve(A[1:, 1:], e[1:])))


def signal(T, nd=ND, na=NA):
    """Derived formula: P, C, E, n0, tau and dn for each pumped level."""
    K, e, c = rates(T)
    P = escape(K, e)
    C = c[0] + c[1:] @ (1 - P[1:])
    E = e[0] + K[0, 1:] @ P[1:]
    x, net = E / C, nd - na
    n0 = 2*x*net / (na + x + np.sqrt((na + x)**2 + 4*x*net))
    tau = 1 / (C * (na + 2*n0) + E)
    return P, C, E, n0, tau, (net - n0) * W * P * tau


def population_matrix(K, e):
    return np.diag(e + K.sum(axis=1)) - K.T


def full_density(model, pump=None, nd=ND, na=NA, degeneracy=DEGENERACY):
    """Electron density from the full nonlinear steady rate equations."""
    K, e, c = (a.copy() for a in model)
    if pump == "band":
        e[0] += W
    elif pump is not None:
        K[0, pump] += W
        K[pump, 0] += W * degeneracy[0] / degeneracy[pump]
    a = np.linalg.solve(population_matrix(K, e), c).sum()
    net, b = nd - na, a * na + 1
    return 2 * net / (b + np.sqrt(b*b + 4*a*net))


def full_signal(model, pump, **kw):
    return full_density(model, pump, **kw) - full_density(model, **kw)


def close(a, b, tol):
    return abs(a / b - 1) < tol


T = 7.0
kT = KB * T
model = rates(T)
K, e, c = model
P, C, E, n0, tau, dn = signal(T)

# Band density from a direct integral over the density of states.
kT_J = const.k * T
dos = VALLEYS / (2*np.pi**2) * (2*M_DOS*const.m_e / const.hbar**2)**1.5
nc_direct = dos * kT_J**1.5 * 1e-6 * quad(
    lambda y: 2 * y*y * np.exp(-y*y), 0, 10)[0]
assert close(nc_direct, band_density(T), 1e-7)

# Detailed balance for band exchange and for bound-bound transitions.
balance = c * band_density(T) / DEGENERACY * np.exp(-BINDING / kT)
assert np.allclose(e, balance, rtol=1e-7, atol=0)
weight = DEGENERACY * np.exp((BINDING - BINDING[0]) / kT)
flow = weight[:, None] * K
assert np.allclose(flow, flow.T, rtol=1e-10, atol=0)
n1 = band_density(T) / DEGENERACY[0] * np.exp(-BINDING[0] / kT)
assert close(E / C, n1, 1e-6)

# Escape probability from time evolution with two absorbing ends.
Q = np.zeros((4, 4))
Q[:2, :2] = K[1:, 1:]
Q[:2, 2], Q[:2, 3] = K[1:, 0], e[1:]
Q -= np.diag(Q.sum(axis=1))
evolved = expm(Q * 1e-6)[:2, 3]
assert np.allclose(evolved, P[1:], rtol=1e-6, atol=0)

# Signal: tolerance covers the neglected thermal excited population.
full = [full_signal(model, m) for m in (1, 2)]
assert close(full[0], dn[1], 2e-3) and close(full[1], dn[2], 2e-3)
full_band = full_signal(model, "band")
assert close(full[1] / full_band, P[2], 1e-3)
ratio_other = (full_signal(model, 1, nd=6e10, na=4e10)
               / full_signal(model, 2, nd=6e10, na=4e10))
assert close(ratio_other, P[1] / P[2], 1e-3)
assert close(full[0] / full[1], P[1] / P[2], 1e-3)

# Lifetime from the slowest mode of the full linearized dynamics.
n_dark = full_density(model)
J = -population_matrix(K, e) - np.outer(c, np.ones(3)) * (NA + 2*n_dark)
tau_mode = 1 / np.min(np.abs(np.linalg.eigvals(J)))
assert close(tau_mode, tau, 2e-3)

# One excited level: saturation of P cancels against repeated escape.
g_one = np.array([8.0, 16.0])
one = rates(T, np.array([[0, 0], [1e8, 0]]), np.array([0, 1e11]),
            np.array([10.0, 2.0]), g_one)
P_one = escape(one[0], one[1])[1]
dn_one = full_signal(one, 1, nd=2e12, na=1e12, degeneracy=g_one)
dn_cancel = (W * band_density(T) / g_one[1] * np.exp(-2.0 / kT)
             / one[0][1, 0])
assert P_one > 0.5 and close(dn_one, dn_cancel, 4e-3)

# Radiative relaxation alone, and phonon relaxation alone.
P_rad = escape(*rates(T, RADIATIVE)[:2])
P_phonon = escape(*rates(T, PHONON)[:2])
assert P_rad[2] > 0.99 and close(P_phonon[2], P[2], 1e-3)

# Optimum temperature and its cause.
grid = np.arange(4.0, 12.01, 0.25)
scan = [signal(t) for t in grid]
real = np.array([s[5][2] for s in scan])
frozen = np.array([(ND - NA) * W * s[0][2] / (s[1] * NA) for s in scan])
top = int(np.argmax(real))
assert 0 < top < len(grid) - 1 and np.all(np.diff(frozen) > 0)
best = minimize_scalar(lambda t: -signal(t)[5][2], method="bounded",
                       bounds=(grid[top-1], grid[top+1]))
T_best = best.x
peak = full_signal(rates(T_best), 2)
assert peak > full_signal(rates(T_best - 0.5), 2)
assert peak > full_signal(rates(T_best + 0.5), 2)


def activation(function, temperature, step=0.01):
    """Apparent activation energy -d ln(function)/d(1/kT), in meV."""
    lo, hi = temperature - step, temperature + step
    return (np.log(function(hi) / function(lo))
            / (1 / (KB*lo) - 1 / (KB*hi)))


print("INPUTS")
print("Binding 1s, 2p0, 2p+- (meV):", BINDING)
print("Degeneracies:", DEGENERACY)
print("Band coupling r (1/s):", BAND_COUPLING)
print(f"Phonon A 2p0-1s, 2p+- -1s, 2p+- -2p0 (1/s): "
      f"{PHONON[1,0]:.1e} {PHONON[2,0]:.1e} {PHONON[2,1]:.1e}")
print(f"Radiative A to 1s, each 2p level (1/s): {RADIATIVE[2,0]:.1e}")
print(f"Masses perp, par, DOS (m_e): {M_PERP} {M_PAR} {M_DOS:.4f}")
print(f"ND, NA (cm^-3): {ND:.1e} {NA:.1e}")
print(f"Flux (cm^-2 s^-1), cross section (cm^2): "
      f"{FLUX:.1e} {CROSS_SECTION:.1e}")
print(f"W (1/s): {W:.3f}; mobility (cm^2/Vs): {MOBILITY:.1e}")
print(f"Absorbed fraction in {THICKNESS} cm: "
      f"{-np.expm1(-CROSS_SECTION*(ND-NA-n0)*THICKNESS):.3e}")
print("AT 7 K")
print(f"kT (meV): {kT:.4f}; Nc (cm^-3): {band_density(T):.4e}")
print("Band emission e 1s, 2p0, 2p+- (1/s):",
      " ".join(f"{v:.4e}" for v in e))
print("Capture c 1s, 2p0, 2p+- (cm^3/s):",
      " ".join(f"{v:.4e}" for v in c))
print(f"Rates 2p0->1s, 2p0->2p+- (1/s): {K[1,0]:.4e} {K[1,2]:.4e}")
print(f"Rates 2p+- ->1s, 2p+- ->2p0 (1/s): {K[2,0]:.4e} {K[2,1]:.4e}")
print(f"Escape P 2p0, 2p+-: {P[1]:.5f} {P[2]:.5f}")
print(f"Same from time evolution: {evolved[0]:.5f} {evolved[1]:.5f}")
ladder = K[1, 2] * P[2] / (e[1] + K[1, 2] * P[2])
print(f"Share of 2p0 escape with first step to 2p+-: {ladder:.4f}")
print(f"P 2p+- with radiative relaxation only: {P_rad[2]:.6f}")
print(f"P 2p+- with phonon relaxation only: {P_phonon[2]:.6f}")
print(f"C (cm^3/s), E (1/s): {C:.4e} {E:.4e}")
print(f"E/C, equilibrium value (cm^-3): {E/C:.4e} {n1:.4e}")
print(f"n0, N0 (cm^-3): {n0:.4e} {ND-NA-n0:.4e}")
print(f"tau, slowest-mode tau (s): {tau:.4e} {tau_mode:.4e}")
print(f"dn 2p0, 2p+- formula (cm^-3): {dn[1]:.4e} {dn[2]:.4e}")
print(f"dn 2p0, 2p+- full (cm^-3): {full[0]:.4e} {full[1]:.4e}")
print(f"Conductivity change 2p+- (S/cm): {const.e*MOBILITY*dn[2]:.4e}")
print(f"Line/direct-ionization signal, full, 2p+-: "
      f"{full[1]/full_band:.5f}")
print(f"2p0/2p+- signal at NA=1e10, 4e10: "
      f"{full[0]/full[1]:.5f} {ratio_other:.5f}")
print("SINGLE EXCITED LEVEL, 7 K, r=1e11/s, ND=2e12, NA=1e12 cm^-3")
print(f"P: {P_one:.4f}; dn full, cancelled formula (cm^-3): "
      f"{dn_one:.4e} {dn_cancel:.4e}")
print("TEMPERATURE SCAN")
print("T(K) P_2p0 P_2p+- n0(cm^-3) tau(s) dn_2p0 dn_2p+-(cm^-3)")
for t in range(4, 11):
    p, _, _, n, life, d = signal(t)
    print(f"{t} {p[1]:.3e} {p[2]:.4f} {n:.3e} {life:.3e} "
          f"{d[1]:.3e} {d[2]:.3e}")
for t in (4.0, 6.0):
    a_p = activation(lambda u: signal(u)[0][2], t)
    a_s = activation(lambda u: signal(u)[5][2], t)
    print(f"Activation of P, dn for 2p+- at {t:.0f} K (meV): "
          f"{a_p:.3f} {a_s:.3f}; eps+1.5kT: {2 + 1.5*KB*t:.3f}")
s_best = signal(T_best)
print(f"Optimum T for 2p+- (K): {T_best:.2f}; "
      f"dn (cm^-3): {s_best[5][2]:.4e}")
print(f"At optimum: P {s_best[0][2]:.4f}, n0 (cm^-3) {s_best[3]:.3e}")
print(f"Without dark ionization, dn at 8, 10 K (cm^-3): "
      f"{np.interp(8, grid, frozen):.3e} "
      f"{np.interp(10, grid, frozen):.3e}")
print("PASS")
```

Output:

```
INPUTS
Binding 1s, 2p0, 2p+- (meV): [10.  5.  2.]
Degeneracies: [ 8.  8. 16.]
Band coupling r (1/s): [1.e+08 1.e+09 1.e+10]
Phonon A 2p0-1s, 2p+- -1s, 2p+- -2p0 (1/s): 1.0e+08 1.0e+08 3.0e+08
Radiative A to 1s, each 2p level (1/s): 1.0e+04
Masses perp, par, DOS (m_e): 0.08 1.6 0.2172
ND, NA (cm^-3): 2.0e+10 1.0e+10
Flux (cm^-2 s^-1), cross section (cm^2): 1.0e+12 1.0e-13
W (1/s): 0.100; mobility (cm^2/Vs): 1.0e+05
Absorbed fraction in 0.5 cm: 4.863e-04
AT 7 K
kT (meV): 0.6032; Nc (cm^-3): 3.6203e+16
Band emission e 1s, 2p0, 2p+- (1/s): 3.0956e-01 2.0951e+04 5.4463e+07
Capture c 1s, 2p0, 2p+- (cm^3/s): 1.0833e-09 1.8424e-08 6.6285e-07
Rates 2p0->1s, 2p0->2p+- (1/s): 1.0004e+08 4.1808e+06
Rates 2p+- ->1s, 2p+- ->2p0 (1/s): 1.0001e+08 3.0209e+08
Escape P 2p0, 2p+-: 0.00512 0.12268
Same from time evolution: 0.00512 0.12268
Share of 2p0 escape with first step to 2p+-: 0.9608
P 2p+- with radiative relaxation only: 0.999816
P 2p+- with phonon relaxation only: 0.122681
C (cm^3/s), E (1/s): 6.0094e-07 1.7171e+02
E/C, equilibrium value (cm^-3): 2.8574e+08 2.8574e+08
n0, N0 (cm^-3): 2.7068e+08 9.7293e+09
tau, slowest-mode tau (s): 1.5369e-04 1.5370e-04
dn 2p0, 2p+- formula (cm^-3): 7.6583e+02 1.8344e+04
dn 2p0, 2p+- full (cm^-3): 7.6520e+02 1.8340e+04
Conductivity change 2p+- (S/cm): 2.9391e-10
Line/direct-ionization signal, full, 2p+-: 0.12268
2p0/2p+- signal at NA=1e10, 4e10: 0.04172 0.04172
SINGLE EXCITED LEVEL, 7 K, r=1e11/s, ND=2e12, NA=1e12 cm^-3
P: 0.8449; dn full, cancelled formula (cm^-3): 8.2071e+04 8.2166e+04
TEMPERATURE SCAN
T(K) P_2p0 P_2p+- n0(cm^-3) tau(s) dn_2p0 dn_2p+-(cm^-3)
4 8.192e-06 0.0080 4.916e+02 9.035e-05 7.402e-01 7.189e+02
5 1.682e-04 0.0287 2.275e+05 1.118e-04 1.881e+01 3.211e+03
6 1.249e-03 0.0674 1.427e+07 1.361e-04 1.697e+02 9.154e+03
7 5.121e-03 0.1227 2.707e+08 1.537e-04 7.658e+02 1.834e+04
8 1.438e-02 0.1900 1.891e+09 1.224e-04 1.427e+03 1.885e+04
9 3.124e-02 0.2637 5.215e+09 6.664e-05 9.961e+02 8.409e+03
10 5.655e-02 0.3385 7.969e+09 3.113e-05 3.575e+02 2.140e+03
Activation of P, dn for 2p+- at 4 K (meV): 2.207 2.517; eps+1.5kT: 2.517
Activation of P, dn for 2p+- at 6 K (meV): 2.190 2.743; eps+1.5kT: 2.776
Optimum T for 2p+- (K): 7.54; dn (cm^-3): 2.0817e+04
At optimum: P 0.1579, n0 (cm^-3) 8.770e+08
Without dark ionization, dn at 8, 10 K (cm^-3): 3.849e+04 1.016e+05
PASS
```
